# Binding an electron at one site of a simple cubic lattice: a program that tests the result

```python
"""
Result under test: on a simple cubic lattice with nearest-neighbour hopping -t,
a potential U on one site binds a state only if |U| > t/g0 = 3.957 t, where
G(-6t) = -g0/t is the on-site Green function at the lower band edge.

Symbols (energies in units of t unless a name ends in _eV):
  delta : depth of the level below the band edge, E = -6 - delta
  g     : -G(E), positive below the band
  u     : depth of an attractive well, U = -u
  f     : fraction of the well that also acts on each of the six neighbours
  r     : second-neighbour hopping divided by nearest-neighbour hopping
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import i0e, i1e


def half_line(func):
    """Integral of func(s) over s from 0 to infinity, using s = y*y."""
    return quad(lambda y: 2 * y * func(y * y), 0, np.inf,
                epsabs=1e-11, epsrel=1e-10, limit=400)[0]


def g(delta):
    return 0.5 * half_line(lambda s: np.exp(-delta * s / 2) * i0e(s)**3)


def site_weight(u, delta):
    slope = 0.25 * half_line(lambda s: s * np.exp(-delta * s / 2) * i0e(s)**3)
    return 1 / (u * u * slope)


def secular(delta, u, f=0.0):
    """Determinant of 1 - V G for the site and its symmetric neighbour shell."""
    energy = -6 - delta
    g00 = -g(delta)
    g0s = (1 - energy * g00) / np.sqrt(6)
    gss = energy * (energy * g00 - 1) / 6
    return (1 + u * g00) * (1 + f * u * gss) - f * u * u * g0s**2


def level_depth(u, f=0.0):
    return brentq(lambda d: secular(d, u, f), 1e-9, 20, xtol=1e-11)


def band(kx, ky, kz, r):
    """Band with second neighbours, scaled to keep the mass of the r = 0 band."""
    t1 = 1 / (1 + 4 * r)
    cx, cy, cz = np.cos(kx), np.cos(ky), np.cos(kz)
    return -2 * t1 * (cx + cy + cz) - 4 * r * t1 * (cx*cy + cy*cz + cz*cx)


def zone_average(n, r):
    k = (np.arange(n) + 0.5) * np.pi / n
    kx, ky, kz = np.meshgrid(k, k, k, indexing="ij", sparse=True)
    return np.mean(1 / (band(kx, ky, kz, r) - band(0, 0, 0, r)))


def zone_g(r=0.0, n=40):
    """Mesh error falls as 1/n; two meshes remove that term."""
    return 2 * zone_average(2 * n, r) - zone_average(n, r)


def cluster(size, site_potential, f=0.0, which="SA"):
    """Extreme eigenvalue and site-0 weight of a periodic cubic cluster."""
    ring = sp.diags([np.ones(size - 1), np.ones(size - 1)], [1, -1]).tolil()
    ring[0, size - 1] = ring[size - 1, 0] = 1
    ring = ring.tocsr()
    one = sp.identity(size, format="csr")
    hop = (sp.kron(sp.kron(ring, one), one) + sp.kron(sp.kron(one, ring), one)
           + sp.kron(sp.kron(one, one), ring))
    pot = np.zeros(size**3)
    pot[0] = site_potential
    for stride in (1, size, size * size):
        pot[stride] = pot[stride * (size - 1)] = f * site_potential
    ham = (-hop + sp.diags(pot)).tocsr()
    start = np.random.default_rng(1).random(size**3)
    val, vec = eigsh(ham, k=1, which=which, v0=start, ncv=40, tol=1e-12)
    return val[0], vec[0, 0]**2


# Band-edge value: Bessel integral against the defining zone average
g0 = g(0.0)
u_crit = 1 / g0
g0_zone = zone_g()
assert abs(g0 - g0_zone) < 2e-5

# Finite integral plus analytic tail
cut = 20.0
body = quad(lambda s: i0e(s)**3, 0, cut, epsabs=1e-12, limit=200)[0]
tail = (2*cut**-0.5 + cut**-1.5/4 + 33*cut**-2.5/320) / (2*np.pi)**1.5
assert abs((body + tail) / 2 - g0) < 1e-6

# Square-root approach to the edge value
root_slope = (g0 - g(1e-4)) / 1e-2
assert abs(root_slope * 4 * np.pi - 1) < 0.02

# Bound levels from diagonalization, and the threshold they extrapolate to
wells = np.array([4.8, 5.2, 5.6, 6.0])
found = [cluster(22, -u) for u in wells]
depths = np.array([-6 - item[0] for item in found])
for u, depth, item in zip(wells, depths, found):
    assert abs(depth - level_depth(u)) < 1e-4
    assert abs(item[1] - site_weight(u, depth)) < 1e-3
fit = np.polyfit(np.sqrt(depths), 1 / wells, 3)
u_crit_cluster = 1 / fit[-1]
assert abs(u_crit_cluster - u_crit) < 0.05

# Repulsive site: mirror state above the band
top_energy = cluster(22, 5.2, which="LA")[0]
assert abs(top_energy + found[1][0]) < 1e-8

# Below threshold the lowest level returns to the edge as 1/volume
small, large = cluster(12, -2.0), cluster(24, -2.0)
shift = 2 * 24**3 * (large[0] + 6) - 12**3 * (small[0] + 6)
density = 2 * 24**3 * large[1] - 12**3 * small[1]
shift_formula = -2 / (1 - 2 * g0)
density_formula = 1 / (1 - 2 * g0)**2
assert abs(shift / shift_formula - 1) < 0.01
assert abs(density / density_formula - 1) < 0.03

# Neighbour Green functions at the edge, from explicit lattice integrals
g_100 = 0.5 * half_line(lambda s: i0e(s)**2 * i1e(s))
g_110 = 0.5 * half_line(lambda s: i0e(s) * i1e(s)**2)
g_200 = 0.5 * half_line(lambda s: i0e(s)**2 * (i0e(s) - 2 * i1e(s) / s))
assert abs(g_100 - (g0 - 1 / 6)) < 1e-7
assert abs(g0 + g_200 + 4 * g_110 - (6 * g0 - 1)) < 1e-7
spill = 0.1
spill_depth = -6 - cluster(22, -5.2, spill)[0]
assert abs(spill_depth - level_depth(5.2, spill)) < 1e-4
u_crit_spill = brentq(lambda u: secular(0.0, u, spill), 1.0, u_crit)

# Second-neighbour hopping at unchanged band-edge mass
ratio = 0.1
h = 1e-3
curvature = 2 * (band(h, 0, 0, ratio) - band(0, 0, 0, ratio)) / h**2
assert abs(curvature - 2) < 1e-4
u_crit_second = 1 / zone_g(ratio)
assert abs(1 / zone_g(ratio, 25) - u_crit_second) < 1e-3

# Worked example: tin-site substituent in BaSnO3, rough inputs
a_nm, mass, heavy_mass = 0.41, 0.20, 0.25
eps_static, eps_optical, temperature = 20.0, 4.0, 300.0
well_eV, deep_eV = 2.0, 5.0
t_eV = const.hbar**2 / (2*mass*const.m_e*(a_nm*1e-9)**2) / const.e
crit_eV = u_crit * t_eV
assert well_eV < crit_eV < deep_eV
enhancement = 1 / (1 - g0 * well_eV / t_eV)**2
u_deep = deep_eV / t_eV
depth_deep = level_depth(u_deep)
depth_eV = depth_deep * t_eV
estimate_eV = t_eV * (4 * np.pi * (g0 - 1 / u_deep))**2
weight_deep = site_weight(u_deep, depth_deep)
kT_eV = const.k * temperature / const.e
rydberg_eV = const.Rydberg * const.h * const.c / const.e
donor_eV = rydberg_eV * mass / eps_static**2
coulomb_eV = const.e / (4*np.pi*const.epsilon_0*(a_nm/2*1e-9))
polar_eV = coulomb_eV * (1 / eps_optical - 1 / eps_static)

print(f"Bessel integral from 0 to {cut:.0f}: {body:.6f}")
print(f"analytic tail beyond {cut:.0f}: {tail:.6f}")
print(f"sum of integral and tail: {body + tail:.6f}")
print(f"g0 = -t G(-6t), full integral: {g0:.6f}")
print(f"g0 from extrapolated zone sums: {g0_zone:.6f}")
print(f"critical |U|/t: {u_crit:.5f}")
print(f"critical |U|/t extrapolated from clusters: {u_crit_cluster:.3f}")
print(f"root-law slope, numerical: {root_slope:.5f}")
print(f"root-law slope, 1/(4 pi): {1 / (4 * np.pi):.5f}")
for u, depth, item in zip(wells, depths, found):
    print(f"|U|/t = {u:.1f}: depth/t cluster {depth:.5f}, "
          f"Green {level_depth(u):.5f}, site weight {item[1]:.4f}")
print(f"U/t = +5.2: state above band at E/t = {top_energy:.5f}")
print(f"|U|/t = 2: volume x shift/t, cluster {shift:.3f}, "
      f"formula {shift_formula:.3f}")
print(f"|U|/t = 2: site density ratio, cluster {density:.3f}, "
      f"formula {density_formula:.3f}")
print(f"input lattice constant: {a_nm:.2f} nm")
print(f"input effective mass: {mass:.2f} m0")
print(f"hopping t: {t_eV:.3f} eV")
print(f"model band width 12t: {12 * t_eV:.2f} eV")
print(f"critical well depth: {crit_eV:.2f} eV")
print(f"first well: {well_eV:.1f} eV = {well_eV / t_eV:.3f} t")
print(f"first well, band-bottom density ratio: {enhancement:.2f}")
print(f"second well: {deep_eV:.1f} eV = {u_deep:.3f} t")
print(f"second well, level below band: {depth_eV:.4f} eV")
print(f"second well, root-law estimate: {estimate_eV:.4f} eV")
print(f"second well, site weight: {weight_deep:.3f}")
print(f"thermal energy at {temperature:.0f} K: {kT_eV:.4f} eV")
print(f"second well, depth / thermal energy: {depth_eV / kT_eV:.2f}")
print(f"second-neighbour hopping ratio: {ratio:.2f}")
print(f"threshold with it, same mass: {u_crit_second:.3f} t = "
      f"{u_crit_second * t_eV:.2f} eV")
print(f"threshold for mass {heavy_mass:.2f} m0: "
      f"{crit_eV * mass / heavy_mass:.2f} eV")
print(f"threshold with both changes: "
      f"{u_crit_second * t_eV * mass / heavy_mass:.2f} eV")
print(f"well added on each neighbour, relative to centre: {spill:.2f}")
print(f"central depth at threshold with them: {u_crit_spill:.3f} t = "
      f"{u_crit_spill * t_eV:.2f} eV")
print(f"input static, optical permittivity: {eps_static:.0f}, "
      f"{eps_optical:.0f}")
print(f"hydrogenic binding of a charged donor: {donor_eV * 1e3:.1f} meV")
print(f"lattice polarization well, radius a/2: {polar_eV:.2f} eV")
print(f"first well plus polarization, electron wholly on site: {well_eV + polar_eV:.2f} eV")
print("PASS")
```

It prints:

```
Bessel integral from 0 to 20: 0.476886
analytic tail beyond 20: 0.028576
sum of integral and tail: 0.505462
g0 = -t G(-6t), full integral: 0.252731
g0 from extrapolated zone sums: 0.252731
critical |U|/t: 3.95678
critical |U|/t extrapolated from clusters: 3.944
root-law slope, numerical: 0.07970
root-law slope, 1/(4 pi): 0.07958
|U|/t = 4.8: depth/t cluster 0.28464, Green 0.28464, site weight 0.5507
|U|/t = 5.2: depth/t cluster 0.52730, Green 0.52730, site weight 0.6549
|U|/t = 5.6: depth/t cluster 0.80397, Green 0.80397, site weight 0.7241
|U|/t = 6.0: depth/t cluster 1.10392, Green 1.10392, site weight 0.7730
U/t = +5.2: state above band at E/t = 6.52730
|U|/t = 2: volume x shift/t, cluster -4.035, formula -4.044
|U|/t = 2: site density ratio, cluster 4.063, formula 4.089
input lattice constant: 0.41 nm
input effective mass: 0.20 m0
hopping t: 1.133 eV
model band width 12t: 13.60 eV
critical well depth: 4.48 eV
first well: 2.0 eV = 1.765 t
first well, band-bottom density ratio: 3.26
second well: 5.0 eV = 4.412 t
second well, level below band: 0.1135 eV
second well, root-law estimate: 0.1217 eV
second well, site weight: 0.386
thermal energy at 300 K: 0.0259 eV
second well, depth / thermal energy: 4.39
second-neighbour hopping ratio: 0.10
threshold with it, same mass: 3.654 t = 4.14 eV
threshold for mass 0.25 m0: 3.59 eV
threshold with both changes: 3.31 eV
well added on each neighbour, relative to centre: 0.10
central depth at threshold with them: 3.665 t = 4.15 eV
input static, optical permittivity: 20, 4
hydrogenic binding of a charged donor: 6.8 meV
lattice polarization well, radius a/2: 1.40 eV
first well plus polarization, electron wholly on site: 3.40 eV
PASS
```
